\textbf{Student.} An inverter runs from ground to $V_{DD}$. Why should its switching threshold not simply be $V_{DD}/2$?

\textbf{Lecturer.} Because the threshold is set by a balance of two currents, and nothing so far says that the two transistors are mirror images. Let us state the premises and see what the balance gives.

The n-channel transistor has its source and body at ground. The p-channel transistor has its source and body at $V_{DD}$. The gates are joined at the input $V_{\mathrm{in}}$ and the drains at the output $V_{\mathrm{out}}$, and both voltages lie between $0$ and $V_{DD}$. Write $V_{Tn}>0$ for the n-channel threshold voltage and $|V_{Tp}|>0$ for the magnitude of the p-channel one. I use the overdrives
\begin{equation}
g_n = V_{\mathrm{in}}-V_{Tn}, \qquad
g_p = V_{DD}-V_{\mathrm{in}}-|V_{Tp}| .
\label{eq:over}
\end{equation}
Each transistor obeys the long-channel square law without channel-length modulation. With overdrive $g$, gain factor $k$ and drain-source voltage of magnitude $v$, its current has the magnitude
\begin{equation}
I(g,v)=
\begin{cases}
0, & g\le 0,\\[2pt]
\dfrac{k}{2}\left[g^2-(g-v)^2\right], & g>0,\ 0\le v\le g \quad\text{(triode)},\\[6pt]
\dfrac{k}{2}\,g^2, & g>0,\ v\ge g \quad\text{(saturation)}.
\end{cases}
\label{eq:law}
\end{equation}
For the n-channel device $k=k_n$, $g=g_n$ and $v=V_{\mathrm{out}}$. For the p-channel device $k=k_p$, $g=g_p$ and $v=V_{DD}-V_{\mathrm{out}}$.

\textbf{Student.} I know the triode current as $k(gv-v^2/2)$. Is yours a different model?

\textbf{Lecturer.} It is the same one. Expanding the square gives $g^2-(g-v)^2=2gv-v^2$, and half of that is your bracket. My form shows two things at once: the triode current joins the saturation current at $v=g$, and for $v<g$ it is smaller by $k(g-v)^2/2$.

Two more premises complete the list. The output feeds a load that draws no direct current, so in the steady state the two transistor currents are equal. And the supply is large enough that
\begin{equation}
D \equiv V_{DD}-|V_{Tp}|-V_{Tn} > 0 .
\label{eq:D}
\end{equation}
Adding the two overdrives in \eqref{eq:over} makes the input cancel, so
\begin{equation}
g_n+g_p = D
\label{eq:sum}
\end{equation}
at every input voltage. The switching threshold $V_M$ is defined as the input voltage at which $V_{\mathrm{out}}=V_{\mathrm{in}}$.

\textbf{Student.} The usual next line is ``both transistors are saturated''. That sounds like an assumption chosen to make the algebra easy.

\textbf{Lecturer.} Then let us prove it. First, both devices conduct at the crossing. Suppose $V_{\mathrm{in}}=V_{\mathrm{out}}=V$ with $V\le V_{Tn}$. The n-channel current is zero. By \eqref{eq:sum}, $g_p\ge D>0$, and the voltage across the p-channel device is $V_{DD}-V$, which is positive. Its current is therefore positive, and the currents cannot balance. If instead $V\ge V_{DD}-|V_{Tp}|$, the p-channel current is zero while $g_n\ge D>0$ and $V>0$, so the n-channel current is positive. Again there is no balance. Hence
\begin{equation}
V_{Tn}<V_M<V_{DD}-|V_{Tp}| ,
\label{eq:window}
\end{equation}
and both overdrives are positive.

Second, compare each drain-source voltage with its overdrive at $V_{\mathrm{in}}=V_{\mathrm{out}}=V_M$:
\begin{equation}
V_M-g_n = V_{Tn}>0, \qquad
(V_{DD}-V_M)-g_p = |V_{Tp}|>0 .
\label{eq:sat}
\end{equation}
Each device has more voltage across it than its overdrive, which is the saturation condition in \eqref{eq:law}. Saturation follows from $V_{\mathrm{out}}=V_{\mathrm{in}}$ and the signs of the thresholds.

\textbf{Student.} Fine. So I set the saturation currents equal.

\textbf{Lecturer.} Do that, and the factor $1/2$ drops out:
\begin{equation}
k_n g_n^2 = k_p g_p^2 .
\label{eq:balance}
\end{equation}
Define
\begin{equation}
r=\sqrt{\frac{k_n}{k_p}}>0 ,
\label{eq:r}
\end{equation}
so that the balance reads $r^2g_n^2=g_p^2$.

\textbf{Student.} A square root has two signs. You cannot just write $r g_n=g_p$.

\textbf{Lecturer.} Take the other sign and see where it leads. If $r g_n=-g_p$, equation \eqref{eq:sum} gives $(1-r)g_n=D$. For $r=1$ this has no solution, since $D>0$. For $r\ne1$ it gives
\begin{equation}
g_n=\frac{D}{1-r}, \qquad g_p=-\frac{rD}{1-r} .
\label{eq:spurious}
\end{equation}
These have opposite signs, so one device would be off, against \eqref{eq:window}. The second root belongs to the squared equation and not to the circuit. What remains is
\begin{equation}
r g_n=g_p .
\label{eq:linear}
\end{equation}
Substituting this into \eqref{eq:sum} gives $(1+r)g_n=D$, and therefore
\begin{equation}
g_n=\frac{D}{1+r}, \qquad g_p=\frac{rD}{1+r} .
\label{eq:split}
\end{equation}
Both are positive, as required. The gain factors divide the available overdrive $D$ between the two devices, and the one with the larger gain factor gets the smaller share.

Now return to the input voltage. Since $V_M=V_{Tn}+g_n$,
\begin{equation}
V_M=V_{Tn}+\frac{V_{DD}-|V_{Tp}|-V_{Tn}}{1+r} .
\label{eq:offset}
\end{equation}
Over the common denominator, the numerator is $(1+r)V_{Tn}+V_{DD}-|V_{Tp}|-V_{Tn}$. One $V_{Tn}$ cancels, which leaves
\begin{equation}
\boxed{\,V_M=\frac{V_{DD}-|V_{Tp}|+rV_{Tn}}{1+r}, \qquad r=\sqrt{\frac{k_n}{k_p}}\,}
\label{eq:VM}
\end{equation}
Every step from \eqref{eq:linear} can be reversed, so this voltage does satisfy the balance, and it is the one crossing.

\textbf{Student.} I still see a hole. Neither saturation current depends on $V_{\mathrm{out}}$. If I hold the input at $V_M$, what fixes the output?

\textbf{Lecturer.} Within this model, nothing fixes it to a single value. At $V_{\mathrm{in}}=V_M$ the saturation currents are equal, so the balance holds for every output that keeps both devices saturated. The two conditions $V_{\mathrm{out}}\ge g_n$ and $V_{DD}-V_{\mathrm{out}}\ge g_p$ become
\begin{equation}
V_M-V_{Tn}\le V_{\mathrm{out}}\le V_M+|V_{Tp}| .
\label{eq:segment}
\end{equation}
Outside this interval one device is in triode and carries less than its saturation current, while the other stays saturated, so the balance fails. The transfer curve thus has a vertical segment of length $V_{Tn}+|V_{Tp}|$ at $V_{\mathrm{in}}=V_M$. The point $V_{\mathrm{out}}=V_M$ lies inside it, so the definition picks out a point of the curve even though the input alone does not select that point.

\textbf{Student.} A crossing point is one thing. Why does it deserve the name threshold? Show me that the output really goes high on one side and low on the other.

\textbf{Lecturer.} Take an input with $V_{Tn}<V_{\mathrm{in}}<V_M$. As the input falls from $V_M$, $g_n$ falls and $g_p$ rises, so $r g_n<g_p$. The n-channel saturation current is then below the p-channel one. The n-channel device cannot exceed its saturation current, so equal currents force the p-channel device into triode. With $u=V_{DD}-V_{\mathrm{out}}<g_p$, it follows that the output lies above $V_{\mathrm{in}}+|V_{Tp}|$. The n-channel drain voltage then exceeds its overdrive, so that device is saturated, and the balance is
\begin{equation}
r^2g_n^2=g_p^2-(g_p-u)^2 .
\label{eq:lowbalance}
\end{equation}
Because $g_p-u>0$, the positive root applies: $g_p-u=\sqrt{g_p^2-r^2g_n^2}$. Inserting $V_{\mathrm{out}}=V_{DD}-u$ and $V_{DD}-g_p=V_{\mathrm{in}}+|V_{Tp}|$ gives
\begin{equation}
V_{\mathrm{out}}=V_{\mathrm{in}}+|V_{Tp}|+\sqrt{g_p^2-r^2g_n^2}
\qquad (V_{Tn}<V_{\mathrm{in}}<V_M).
\label{eq:high}
\end{equation}

\textbf{Student.} And above $V_M$ the roles swap?

\textbf{Lecturer.} Yes. For $V_M<V_{\mathrm{in}}<V_{DD}-|V_{Tp}|$ we have $r g_n>g_p$. The n-channel device must now be in triode and the p-channel device is saturated. The balance is $r^2[g_n^2-(g_n-V_{\mathrm{out}})^2]=g_p^2$, with $g_n-V_{\mathrm{out}}>0$. Solving for the output and using $g_n=V_{\mathrm{in}}-V_{Tn}$,
\begin{equation}
V_{\mathrm{out}}=V_{\mathrm{in}}-V_{Tn}-\sqrt{g_n^2-\frac{g_p^2}{r^2}}
\qquad (V_M<V_{\mathrm{in}}<V_{DD}-|V_{Tp}|).
\label{eq:low}
\end{equation}
So the output is above the input by more than $|V_{Tp}|$ on one side, and below it by more than $V_{Tn}$ on the other. For $V_{\mathrm{in}}\le V_{Tn}$ the n-channel device is off and the conducting p-channel device must carry zero current, which requires $V_{\mathrm{out}}=V_{DD}$. For $V_{\mathrm{in}}\ge V_{DD}-|V_{Tp}|$ the same argument with the devices exchanged gives $V_{\mathrm{out}}=0$.

\textbf{Student.} Then back to my first question. When is the threshold at half the supply, and how do I push it lower?

\textbf{Lecturer.} Differentiate \eqref{eq:offset} at fixed supply and threshold voltages:
\begin{equation}
\frac{\partial V_M}{\partial r}=-\frac{D}{(1+r)^2}<0 .
\label{eq:slope}
\end{equation}
A stronger n-channel device lowers $V_M$. As $r\to\infty$, \eqref{eq:offset} tends to $V_{Tn}$, so sizing cannot bring the switching threshold down to the n-channel threshold voltage at any finite $r$.

For the midpoint, put $V_M<V_{DD}/2$ into \eqref{eq:VM} and multiply by $1+r$. This gives $V_{DD}/2-|V_{Tp}|<r(V_{DD}/2-V_{Tn})$. If $V_{Tn}<V_{DD}/2$, division by a positive quantity yields
\begin{equation}
V_M<\frac{V_{DD}}{2}
\quad\Longleftrightarrow\quad
r>r_{1/2}\equiv\frac{V_{DD}/2-|V_{Tp}|}{V_{DD}/2-V_{Tn}} .
\label{eq:half}
\end{equation}
Your guess of $V_{DD}/2$ holds when $r=r_{1/2}$. With $V_{Tn}=|V_{Tp}|<V_{DD}/2$ that means $k_n=k_p$.

\textbf{Student.} My buffer uses a thick gate oxide. Does the oxide thickness not enter?

\textbf{Lecturer.} Write the gain factors as $k_n=\mu_nC_{\mathrm{ox}}(W/L)_n$ and $k_p=\mu_pC_{\mathrm{ox}}(W/L)_p$, with carrier mobilities $\mu_n$ and $\mu_p$, channel width $W$, channel length $L$ and the same oxide capacitance per area $C_{\mathrm{ox}}$ for both devices. Then
\begin{equation}
r^2=\frac{\mu_n\,(W/L)_n}{\mu_p\,(W/L)_p} .
\label{eq:size}
\end{equation}
The capacitance cancels. At fixed $V_{Tn}$ and $|V_{Tp}|$ the oxide changes the current at the crossing, but not its voltage.

\textbf{Student.} Then let us put numbers in. The input buffer runs from 1.8 V and is skewed low, with $(W/L)_n=$ 15 and $(W/L)_p=$ 5.

\textbf{Lecturer.} We need model parameters for the transistors. I assume $V_{Tn}=$ 0.45 V, $|V_{Tp}|=$ 0.5 V, $\mu_nC_{\mathrm{ox}}=$ 160 $\mu$A/V$^2$ and $\mu_pC_{\mathrm{ox}}=$ 40 $\mu$A/V$^2$. The results below belong to this model buffer.

The available overdrive is $D=$ 0.850 V, which is positive as \eqref{eq:D} demands. The gain-factor ratio is $k_n/k_p=$ 12, so $r=$ 3.46. Equation \eqref{eq:VM} gives
\begin{equation}
V_M = 0.640\ \mathrm{V} .
\label{eq:number}
\end{equation}

\textbf{Student.} Half the supply is 0.90 V, so the skew has worked. But would I have got the same answer with $k_n/k_p$ in place of its square root?

\textbf{Lecturer.} No. That would give 0.515 V, and the currents would not balance there. At the correct $V_M$ the overdrives are $g_n=$ 0.190 V and $g_p=$ 0.660 V. The n-channel current $k_ng_n^2/2$ is 43.5 $\mu$A, and the p-channel current $k_pg_p^2/2$ is 43.5 $\mu$A. The midpoint criterion agrees: $r_{1/2}=$ 0.889, which is below the value of $r$ in this buffer.

\textbf{Student.} And the switching itself?

\textbf{Lecturer.} Move the input by 0.05 V to either side of $V_M$. At $V_{\mathrm{in}}=$ 0.590 V, equation \eqref{eq:high} gives $V_{\mathrm{out}}=$ 1.61 V. At $V_{\mathrm{in}}=$ 0.690 V, equation \eqref{eq:low} gives $V_{\mathrm{out}}=$ 0.0766 V. Between them, at $V_{\mathrm{in}}=V_M$, the vertical segment \eqref{eq:segment} runs from 0.190 V to 1.14 V. The buffer therefore switches from a high to a low output around an input of 0.640 V, below half its supply.